\section*{Inverse-cube interaction of two charges above a Thomas-Fermi sheet}

Two point charges $Q_1$ and $Q_2$ rest in vacuum at the same height $d$ above a flat conducting sheet, a lateral distance $r$ apart. If the sheet screens with Thomas-Fermi wavevector $k$, their interaction energy at distances large compared with $d$ and $1/k$ is
\begin{equation}
U(r)\simeq \frac{Q_1Q_2}{r^3}\left(2d^2+\frac{2d}{k}+\frac{1}{k^2}\right)\equiv Q_1Q_2\,\frac{A}{r^3}.
\label{result}
\end{equation}
Gaussian units are used; in SI units the right side carries the factor $1/(4\pi\varepsilon_0)$. Like charges repel, but the bare $1/r$ law has become an inverse cube.

The sheet is infinite, has no thickness and lies at $z=0$. It responds linearly, statically and locally: where the total potential is $\phi$, the induced charge per area is
\begin{equation}
\sigma(\boldsymbol\rho)=-\frac{k}{2\pi}\,\phi(\boldsymbol\rho,0),\qquad k>0 .
\label{tf}
\end{equation}
For carriers of charge $\pm e$ and density $n$, a potential $\phi$ lowers the local chemical potential, measured from the band edge, by $\pm e\phi$. The charge density changes by $-e^2(dn/d\mu)\phi$, so that $k=2\pi e^2\,dn/d\mu$. The sheet draws this charge from a distant reservoir. An isolated sheet much wider than $r$ can draw it from its own far parts instead: for charges far from the edges the lateral force is then nearly the same, but the charging of the sheet adds a nearly constant term to the energy.

Take first a unit charge at height $d$ and Fourier transform in the plane, with $f(\boldsymbol\rho)=\int d^2q\,(2\pi)^{-2}e^{i\mathbf q\cdot\boldsymbol\rho}f(\mathbf q)$. Away from charges, Laplace's equation reads $\partial_z^2\phi=q^2\phi$. A layer of charge $\sigma(q)$ therefore produces $Ce^{-q|z|}$, and the slope jump $-2qC=-4\pi\sigma$ gives $C=2\pi\sigma/q$. A unit point charge has $\sigma(q)=1$ in its own plane, so the total potential in the sheet is
\begin{equation}
\phi(q)=\frac{2\pi}{q}e^{-qd}+\frac{2\pi}{q}\sigma(q)
=\frac{2\pi}{q}e^{-qd}-\frac{k}{q}\phi(q).
\end{equation}
Solving for $\phi$ and using \eqref{tf},
\begin{equation}
\phi(q)=\frac{2\pi e^{-qd}}{q+k},\qquad
\sigma(q)=-\frac{k\,e^{-qd}}{q+k}.
\end{equation}
The total induced charge is $\sigma(q=0)=-1$: the sheet neutralizes the charge completely, which is why no $1/r$ term survives.

The induced layer acts back at height $d$ with another factor $(2\pi/q)e^{-qd}$. Since the angular integral of $e^{i\mathbf q\cdot\mathbf r}$ is $2\pi J_0(qr)$, the potential at the second charge is
\begin{equation}
V(r)=\frac1r-\int_0^\infty J_0(qr)\,e^{-2qd}\,\frac{k}{q+k}\,dq .
\label{V}
\end{equation}
The pair energy is $Q_1Q_2V$, without a factor $1/2$. The charge that $Q_2$ itself induces is centred beneath $Q_2$ and exerts no lateral force on it. The lateral force comes from $Q_1$ and the charge induced by $Q_1$, and equals $-Q_1Q_2\,dV/dr$; integrating it from infinity gives $Q_1Q_2V(r)$. The attraction of each charge to its own image does not depend on $r$ and is left out.

To find the tail, write the screening factor as a superposition of exponentials,
\begin{equation}
\frac{k}{q+k}=\int_0^\infty k e^{-ks}\,e^{-qs}\,ds .
\end{equation}
The transform of a point charge's potential, read backwards, says that $\int_0^\infty J_0(qr)e^{-q\eta}dq=(r^2+\eta^2)^{-1/2}$. With $\eta=2d+s$, equation \eqref{V} becomes
\begin{equation}
V(r)=\frac1r-\left\langle\frac{1}{\sqrt{r^2+(2d+s)^2}}\right\rangle,\qquad
\langle g\rangle=\int_0^\infty k e^{-ks}g(s)\,ds .
\label{line}
\end{equation}
The single image of a metal plane, at vertical distance $2d$ from the charges, is smeared into a line reaching downwards over a length of order $1/k$. Its total charge is $-1$.

For $x\ge0$ the function $(1+x)^{-1/2}$ has a positive second and a negative third derivative. Taylor's theorem with remainder then gives
\begin{equation}
1-\frac x2\le\frac1{\sqrt{1+x}}\le1-\frac x2+\frac{3x^2}{8}.
\end{equation}
Set $x=(2d+s)^2/r^2$, divide by $r$, average, and subtract from $1/r$. The monopole terms cancel, leaving
\begin{equation}
\frac{\langle(2d+s)^2\rangle}{2r^3}-\frac{3\langle(2d+s)^4\rangle}{8r^5}
\le V(r)\le\frac{\langle(2d+s)^2\rangle}{2r^3}.
\label{bounds}
\end{equation}
The moments are $\langle s^n\rangle=n!/k^n$, hence
\begin{align}
\tfrac12\langle(2d+s)^2\rangle&=\tfrac12\left(4d^2+\frac{4d}{k}+\frac2{k^2}\right)=A,\\
\tfrac38\langle(2d+s)^4\rangle&=\tfrac38\left(16d^4+\frac{32d^3}{k}+\frac{48d^2}{k^2}+\frac{48d}{k^3}+\frac{24}{k^4}\right)=9B,
\end{align}
with $B=\tfrac23d^4+\tfrac43d^3/k+2d^2/k^2+2d/k^3+1/k^4$. This proves \eqref{result} and bounds its error at every $r>0$:
\begin{equation}
0\le\frac{A}{r^3}-V(r)\le\frac{9B}{r^5}.
\label{error}
\end{equation}

The three terms of $A$ have a simple reading. For $k\to\infty$ the charge and its image form a dipole $2d$ normal to the sheet, whose potential at height $d$, measured from the dipole's centre, is $(2d)d/r^3$; this is the term $2d^2$. For finite $k$ the mean image distance grows to $2d+1/k$, and the image positions have variance $1/k^2$. Thus $A=\frac12(2d+1/k)^2+\frac12(1/k^2)$. Lowering a perfect metal plane by $1/(2k)$ reproduces the first part but misses the second. In the opposite case $d=0$, with both charges in the sheet, $V\simeq1/(k^2r^3)$: weak screening gives a large coefficient, but the law sets in at $r\gg1/k$.

With $k=d=1$ all three terms count: $A=2+2+1=5$ and $B=7$. Quadrature of \eqref{V} gives $r^3V=3.577$, $4.487$, $4.852$ and $4.994$ at $r=5$, $10$, $20$ and $100$. At $r=10$ the shortfall from 5 is $0.513$, within the bound $9B/r^2=0.63$; at $r=100$ it is $0.0063$, equal to the bound to the digits shown. As a test of the electrostatics, the induced density for $k=1.3$, $d=0.7$ was summed over the plane with Coulomb's law. At $r=0.5$, $2$ and $6$ it returned the image potential of \eqref{line} to within $5\times10^{-11}$.

A real sheet has a response that depends on $q$. Replace $k$ by a function $K(q)$ with $K(0)=k$ and write $V=\int_0^\infty J_0(qr)F(q)\,dq$, where $F=1-e^{-2qd}K/(q+K)$ and $F(0)=0$. Suppose $F$ is smooth on $q\ge0$ and its derivatives decay at large $q$. The identities $qJ_0(qr)=r^{-1}\,d[qJ_1(qr)]/dq$ and $J_1(qr)=-r^{-1}\,dJ_0(qr)/dq$ allow two integrations by parts, whose boundary terms vanish:
\begin{equation}
V=\frac1{r^2}\int_0^\infty J_0(qr)\,H(q)\,dq,\qquad
H=-\frac{d}{dq}\left[q\frac{d}{dq}\left(\frac Fq\right)\right].
\end{equation}
The operation turns $q$ into $0$ and $q^2$ into $-1$, so $H(0)$ is minus the $q^2$ coefficient of $F$. At large $r$ the remaining integral tends to $H(0)/r$, because any smooth part of $H$ that vanishes at $q=0$ gains a further $r^{-2}$ by the same step. The $r^{-3}$ tail is therefore fixed by the $q^2$ term of $F$.

A polarizable lattice adds a density $\alpha\nabla^2\phi$, that is $-\alpha q^2\phi$, so $K=k+r_0q^2$ with $r_0=2\pi\alpha$. Then
\begin{equation}
\frac{q}{q+K}=\frac qk-\frac{q^2}{k^2}+q^3\left(\frac1{k^3}-\frac{r_0}{k^2}\right)+\dots
\end{equation}
Since $F=1-e^{-2qd}+e^{-2qd}q/(q+K)$, its $q^2$ coefficient is $-2d^2-2d/k-1/k^2=-A$, whatever $r_0$ is. The same holds for any $K=k+O(q^2)$. For $k=d=1$ and $r_0=3$, the values of $r^3V$ at $r=100$ and $200$, combined so as to cancel the $r^{-2}$ correction, give $A=5.0000$.

For free carriers with two flavours (spin or valley), mass $m$ and occupation $f_p$, the static response is
\begin{equation}
\Pi(q)=2\int\!\frac{d^2p}{(2\pi)^2}\,\frac{f_p-f_{|\mathbf p+\mathbf q|}}{\epsilon_{|\mathbf p+\mathbf q|}-\epsilon_p}
=\frac{4D}{q}\int_0^{q/2}\!\frac{p f_p\,dp}{\sqrt{q^2-4p^2}},\qquad D=\frac{m}{\pi\hbar^2}.
\end{equation}
The two occupation terms contribute equally, after a shift and reversal of $\mathbf p$. The principal-value angular integral of $1/(q^2+2pq\cos\theta)$ is $2\pi/(q\sqrt{q^2-4p^2})$ for $p<q/2$ and zero for $p>q/2$. Substituting $p=\frac q2\sqrt{1-u^2}$ gives $\Pi=D\int_0^1f\,du$, where $f$ is taken at energy $\hbar^2q^2(1-u^2)/8m$. At nonzero temperature this is smooth and even in $q$, so $A$ stands.

At zero temperature it is not smooth. For $q<2k_F$ one finds $\Pi=D$, but for $q>2k_F$ the integral stops at $p=k_F$ and $\Pi/D=g=1-\sqrt{1-(2k_F/q)^2}$. Relative to constant $k$ this adds to $V$
\begin{equation}
\int_{2k_F}^\infty J_0(qr)e^{-2qd}\,\frac{kq(1-g)}{(q+k)(q+kg)}\,dq .
\end{equation}
Put $q=2k_F+x$. Near the edge $1-g\simeq\sqrt{x/k_F}$, and at large $r$ one has $J_0(qr)\simeq(\pi k_Fr)^{-1/2}\cos(2k_Fr+xr-\pi/4)$. With $\int_0^\infty\!\sqrt x\cos(xr+\alpha)\,dx=\frac{\sqrt\pi}{2}r^{-3/2}\cos(\alpha+3\pi/4)$, understood with a convergence factor, the leading oscillation is
\begin{equation}
V_{\rm osc}\simeq-\frac{k\,e^{-4k_Fd}}{(2k_F+k)^2}\,\frac{\sin(2k_Fr)}{r^2}.
\end{equation}
It falls more slowly than $r^{-3}$ and finally wins. At zero temperature the inverse cube is thus a long-lived intermediate law when $k_Fd$ is large. For charges in or very near a strongly screening sheet, with $k\gg k_F$, the oscillation can dominate from the start and leave no inverse-cube range. For $k=k_F=1$, $d=0.5$ and $r=127.5\,\pi/2$, quadrature of the added integral is $1.019$ times this formula. The correction is of relative order $(k_Fr)^{-1/2}$ and fades slowly: for $d=0$ and $k=20k_F$ it is still about 10 percent at $k_Fr=40$.

For a sized example, let two elementary charges sit $5$ nm above a suspended WSe$_2$ monolayer holding $10^{13}$ holes per cm$^2$ at $300$ K. The holes are assumed to come from fixed acceptors at the sheet, and their neutralizing charge is idealized as uniform, so that it adds no lateral force. Real acceptors placed at random would leave the pair energy unchanged within linear response, but for $kd\gg1$ they would also push each charge sideways with a root-mean-square force of about $(e^2/kd^2)\sqrt{3\pi n/4}$. With the values below this is nearly $2$ meV/nm, some fifty times the pair force at $50$ nm, so the example shows the size of the interaction and not the motion of charges above a randomly doped sheet. Inducing the holes with a single gate instead would take a field of about $18$ MV/cm, which is impractical for a suspended sheet. A rough hole mass of $0.45$ electron masses and two spin-valley flavours give $D=1.880$ eV$^{-1}$nm$^{-2}$. The zero-temperature Fermi energy is $E_F=n/D=0.1/1.880$ eV $=53.2$ meV, and $k_BT=25.85$ meV. Integrating the Fermi function gives $n=Dk_BT\ln(1+e^{\mu/k_BT})$, whence $dn/d\mu=D(1-e^{-E_F/k_BT})$. With $e^2=1.440$ eV nm,
\begin{equation}
k=2\pi(1.440)(1.880)\left(1-e^{-53.2/25.85}\right)\ {\rm nm^{-1}}=14.8\ {\rm nm^{-1}},
\end{equation}
so $1/k=0.067$ nm and
\begin{equation}
A=50.00+0.67+0.005=50.7\ {\rm nm^2},\qquad e^2A=73\ {\rm eV\,nm^3}.
\end{equation}
At $r=50$ nm the bare repulsion of $28.8$ meV falls to $0.567$ meV, about fifty times less and far below $k_BT$; the tail formula gives $0.584$ meV. At $20$ nm the tail is $9.12$ meV against a full value of $7.69$ meV, so the cube law has not yet set in. By \eqref{error} the tail's excess is at most 5 percent of the tail beyond $39$ nm.

These are model values, and some neglected effects are larger than the $1/k$ terms. The charge plane of a layer several tenths of a nanometre thick is uncertain by perhaps $0.3$ nm, which moves $A$ by about 12 percent either way. Exchange changes $k$ itself. At zero temperature a hole at the Fermi edge has exchange energy $-e^2\int d^2p'\,(2\pi)^{-2}\,2\pi/|\mathbf p-\mathbf p'|$ over the filled disk. Polar coordinates about the edge point give $-(e^2/2\pi)\int_{-\pi/2}^{\pi/2}2k_F\cos a\,da=-2e^2k_F/\pi$. As $1/k=(2\pi e^2)^{-1}d\mu/dn$ and $k_F=\sqrt{2\pi n}=0.793$ nm$^{-1}$, the shift of $1/k$ is $-k_F/(2\pi^2n)=-0.40$ nm, larger than $1/k$ itself. Formally this lowers $A$ by 8 percent, but the resulting negative $k$ lies outside the local model. Softening the Coulomb force by the lattice factor $1/(1+r_0q)$, with a rough $r_0=4.5$ nm, reduces the shift to $-0.067$ nm and the change of $A$ to $-1.3$ percent. These shifts hold at zero temperature. With the occupations at $300$ K, first-order exchange gives larger ones, about $-0.50$ nm bare and $-0.12$ nm softened, which change $A$ by about $-9$ and $-2.4$ percent and make $k$ negative in both cases. Correlation is left out, so for this sheet only the $2d^2$ term is dependable, and only as far as the distance $d$ to the charge plane is known.

A suspended sheet is also not rigid. Each charge pulls it with a force $e^2/4d^2=14$ meV/nm, and under a tension $\tau$ the two bulges give an attractive force of about $(e^2/4d^2)^2/(2\pi\tau r)$ between charges held at fixed height. For $\tau=0.1$ N/m this is about 3 percent of the pair force at $50$ nm, but it falls only as $1/r$ and overtakes the repulsion near $160$ nm. For a sheet held flat, the other corrections are smaller. At $50$ nm, lattice polarizability and the thermal wavevector dependence each change $V$ by less than $0.01$ percent. The zero-temperature oscillation would be less than $10^{-8}$ of the tail there. The peak density induced by one charge is 6 percent of the hole density, which supports linear response. The metal-limit field beneath a charge is $2e/d^2$, or $1.15$ MV/cm, and a rough rectangular vacuum barrier of $5$ eV gives a tunnelling exponent near $115$. The attraction of a positive charge and the image force lower this to roughly $95$, so tunnelling remains negligible.

The formulas above hold for a sheet in vacuum with no gate nearby. If a uniform medium of permittivity $\varepsilon$ fills both sides, every Coulomb potential is divided by $\varepsilon$, so $k$ becomes $k/\varepsilon$ and $V$ gains a prefactor $1/\varepsilon$. For $\varepsilon=4$, with the other inputs fixed, the energy coefficient drops from $73$ to about $19$ eV nm$^3$. Unequal dielectrics or a nearby gate require their own boundary conditions in place of \eqref{V}. The numerical output lists the remaining values.

\section*{Computed values}
\begin{verbatim}
Model case k = 1, d = 1 (dimensionless)
A = 5.0000, B = 7.0000
r =     5: r^3 V = 3.5770
r =    10: r^3 V = 4.4869
r =    20: r^3 V = 4.8518
r =    50: r^3 V = 4.9751
r =   100: r^3 V = 4.9937
A with lattice term r0 = 3 : 5.0000
A with thermal response    : 5.0000
total induced charge (k=1.3, d=0.7): -0.99999
largest sheet-sum error: 4.5e-11
smallest far gap/(9B/r^5): 0.9959
T=0 oscillation, quadrature/formula: 1.0191
Example: WSe2 monolayer, holes, charges in vacuum
hole mass (rough) = 0.45 electron masses
hole density = 1.0e+13 cm^-2
temperature = 300 K, kT = 25.85 meV
height d = 5.0 nm
e^2/(4 pi eps0) = 1.4400 eV nm
density of states = 1.8798 eV^-1 nm^-2
Fermi energy at T=0 = 53.20 meV
Fermi wavevector = 0.7927 nm^-1
k at T=0 = 17.008 nm^-1
k at 300 K = 14.835 nm^-1, 1/k = 0.0674 nm
2d^2 = 50.000 nm^2
2d/k = 0.674 nm^2
1/k^2 = 0.00454 nm^2
A = 50.679 nm^2, B = 428.1 nm^4
energy coefficient = 72.98 eV nm^3
r=20 nm: bare 71.998, full 7.6881, tail 9.1219 meV
r=50 nm: bare 28.799, full 0.5666, tail 0.5838 meV
r=100 nm: bare 14.400, full 0.0724, tail 0.0730 meV
9B/(A r^2) = 5 percent at r = 39.0 nm
Neglected effects
lattice length r0 (rough) = 4.5 nm
lattice: V(50 nm) changes by 0.0013 percent
finite q: V(50 nm) changes by -0.00029 percent
T=0 oscillation/tail at 50 nm = 6.3e-09
T=0 oscillation equals tail at r = 7.9e+09 nm
bare T=0 exchange: 1/k shift -0.402 nm, A -7.71 percent
lattice-softened T=0 exchange: 1/k shift -0.067 nm, A -1.34 percent
plane offset -/+0.3 nm (rough): A -11.6/+12.3 percent
peak induced/hole density = 6.20 percent
field under charge, metal limit = 1.15 MV/cm
tunnelling exponent, 5 eV barrier (rough) = 115
\end{verbatim}
